# Coherent and diffuse X-ray scattering from a grating with displaced lines: test program

```python
"""Result under test: for N identical lines at n*d + u_n, with independent
Gaussian u_n of standard deviation sigma, the mean scattered intensity is
  |f(q)|^2 * ( exp(-q^2 sigma^2) |S_N(q)|^2 + N (1 - exp(-q^2 sigma^2)) ).
q: wavevector transfer along the grating vector; f: amplitude of one line;
S_N: sum of exp(-i q n d) over the ideal lattice; d: pitch; w: line width.
The coherent loss summed over all orders equals the total diffuse intensity,
2 sigma / sqrt(pi) per line for sharp lines of unit density that do not overlap
and are much wider than sigma.
Lengths are in nm, q in 1/nm, integrated intensities per line in nm.
"""
import numpy as np
from numpy.polynomial.hermite_e import hermegauss
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import erf
from scipy.stats import norm

pitch, width, height, sigma = 32.0, 14.0, 50.0, 1.0
n_lines, n_gratings = 200, 10000
energy_kev = 17.0
sigma_width, wall_angle, neighbour_corr = 0.8, 88.0, 0.3
si_density, si_molar_mass, si_electrons = 2.33, 28.09, 14   # g/cm3, g/mol
rng = np.random.default_rng(2718)
orders = np.arange(1, 9)
q_orders = 2 * np.pi * orders / pitch


def line_amplitude(q, w=width):
    return w * np.sinc(q * w / (2 * np.pi))


def ideal_lattice_intensity(q):
    return abs(np.exp(-1j * q * pitch * np.arange(n_lines)).sum()) ** 2


def lattice_sums(q, shifts):
    positions = pitch * np.arange(n_lines) + shifts
    return np.exp(-1j * q * positions).sum(axis=1)


def relative_scatter(n, p):
    """Standard deviation / mean of an order's intensity for n lines,
    with p = exp(-q^2 sigma^2), from the exact fourth moment."""
    pairs = n * (n - 1)
    triples = pairs * (n - 2)
    fourth = (triples * (n - 3) * p ** 2 + triples * (4 * p + 2 * p ** 3)
              + pairs * (2 + 4 * p + p ** 4) + n)
    mean = n ** 2 * p + n * (1 - p)
    return np.sqrt(fourth - mean ** 2) / mean


# Gaussian average of the phase factor, by quadrature over the density
for q in q_orders:
    average = quad(lambda u: norm.pdf(u, scale=sigma) * np.cos(q * u),
                   -10 * sigma, 10 * sigma, limit=200)[0]
    assert abs(average - np.exp(-(q * sigma) ** 2 / 2)) < 1e-8

# Mean intensity from random gratings, on and off the orders
shifts = sigma * rng.standard_normal((n_gratings, n_lines))
fringe = 2 * np.pi / (n_lines * pitch)
peak_sim, floor_sim, scatter_sim = [], [], []
for q_m in q_orders:
    for offset in (0.0, 0.4 * fringe, fringe, np.pi / pitch):
        q = q_m + offset
        intensity = abs(lattice_sums(q, shifts)) ** 2
        factor = np.exp(-(q * sigma) ** 2)
        predicted = factor * ideal_lattice_intensity(q) + n_lines * (1 - factor)
        standard_error = intensity.std() / np.sqrt(n_gratings)
        # five standard errors of the finite random sample
        assert abs(intensity.mean() - predicted) < 5 * standard_error
        if offset == 0.0:
            peak_sim.append(intensity.mean() / n_lines ** 2)
            scatter_sim.append(intensity.std() / intensity.mean())
            variance = intensity.var()
            fourth_central = np.mean((intensity - intensity.mean()) ** 4)
            variance_error = np.sqrt((fourth_central - variance ** 2) / n_gratings)
            exact_variance = (relative_scatter(n_lines, factor) * predicted) ** 2
            assert abs(variance - exact_variance) < 5 * variance_error
        elif offset == fringe:
            floor_sim.append(intensity.mean() / n_lines ** 2)
peak_sim, floor_sim, scatter_sim = map(np.array, (peak_sim, floor_sim, scatter_sim))
exponent = (q_orders * sigma) ** 2
coherent = np.exp(-exponent)
peak_ratio = coherent + (1 - coherent) / n_lines

# Scatter of one grating: exact moment by quadrature over 4 displacements
nodes, weights = hermegauss(24)
weights = weights / weights.sum()
weight_grid = np.einsum("i,j,k,l->ijkl", weights, weights, weights, weights)
for q, p in zip(q_orders, coherent):
    z = np.exp(-1j * q * sigma * nodes)
    four_sum = (z[:, None, None, None] + z[None, :, None, None]
                + z[None, None, :, None] + z[None, None, None, :])
    four_intensity = abs(four_sum) ** 2
    four_mean = np.sum(weight_grid * four_intensity)
    four_variance = np.sum(weight_grid * (four_intensity - four_mean) ** 2)
    assert abs(np.sqrt(four_variance) / four_mean - relative_scatter(4, p)) < 1e-7

# Its limit for many lines
scatter_exact = relative_scatter(n_lines, coherent)
scatter_limit = np.sqrt(2 / n_lines) * 2 * np.sinh(exponent / 2)
many = 100 * n_lines
limit_ratio = relative_scatter(many, coherent) / (scatter_limit / 10)
assert np.all(abs(limit_ratio - 1) < 1e-3)

# Parseval balance for one displaced grating of 12 lines
q_max = 400.0
q_grid = np.linspace(0, q_max, 80001)
few_shifts = sigma * rng.standard_normal(12)
few_positions = pitch * np.arange(12) + few_shifts
assert np.all(np.diff(few_positions) > width)
few_sum = np.zeros_like(q_grid, dtype=complex)
for x in few_positions:
    few_sum += np.exp(-1j * q_grid * x)
tail = 2 / (np.pi * q_max)      # mean of the oscillating tail, per line
few_total = trapezoid(abs(line_amplitude(q_grid) * few_sum) ** 2, q_grid) / np.pi
few_total += 12 * tail
assert abs(few_total / (12 * width) - 1) < 2e-5

# Total diffuse intensity per line by three independent roads
diffuse_formula = 2 * sigma / np.sqrt(np.pi)


def diffuse_density(q):
    return line_amplitude(q) ** 2 * (1 - np.exp(-(q * sigma) ** 2)) / (2 * np.pi)


diffuse_integral = 2 * trapezoid(diffuse_density(q_grid), q_grid) + tail
m_max = 400000
q_many = 2 * np.pi * np.arange(1, m_max + 1) / pitch
order_loss_sum = 2 * np.sum(diffuse_density(q_many)) * 2 * np.pi / pitch
order_loss_sum += pitch / (np.pi ** 2 * m_max)
x_grid = np.linspace(-pitch / 2, pitch / 2, 20001)
root2s = np.sqrt(2) * sigma
mean_density = 0.5 * (erf((x_grid + width / 2) / root2s)
                      - erf((x_grid - width / 2) / root2s))
density_fluctuation = width - trapezoid(mean_density ** 2, x_grid)
for value in (diffuse_integral, order_loss_sum, density_fluctuation):
    assert abs(value - diffuse_formula) < 2e-5

# Loss of each order against the diffuse intensity in its own zone
zone_orders = np.arange(0, 9)
zone_loss = diffuse_density(2 * np.pi * zone_orders / pitch) * 2 * np.pi / pitch
zone_diffuse = np.array([quad(diffuse_density, 2 * np.pi * (m - 0.5) / pitch,
                              2 * np.pi * (m + 0.5) / pitch)[0]
                         for m in zone_orders])
assert zone_loss[0] == 0 and zone_diffuse[0] > 1e-4
loss_to_8 = 2 * zone_loss[1:].sum()
diffuse_to_8 = zone_diffuse[0] + 2 * zone_diffuse[1:].sum()

# Recovery of sigma from the simulated highest order
sigma_raw = np.sqrt(-np.log(peak_sim[-1])) / q_orders[-1]
sigma_net = np.sqrt(-np.log(peak_sim[-1] - floor_sim[-1])) / q_orders[-1]
assert abs(sigma_net - sigma) < 0.005
assert abs(sigma_net - sigma) < abs(sigma_raw - sigma)

# Neglected: independent variation of line width
q4 = q_orders[3]
mean_amplitude = quad(lambda v: norm.pdf(v, scale=sigma_width)
                      * line_amplitude(q4, width + v),
                      -8 * sigma_width, 8 * sigma_width)[0]
added_width = -2 * np.log(mean_amplitude / line_amplitude(q4)) / q4 ** 2
assert abs(added_width - sigma_width ** 2 / 4) < 1e-6
sigma_with_width = np.sqrt(sigma ** 2 + added_width)

# Neglected: sloping sidewall, projected along the line height
ramp = height / np.tan(np.radians(wall_angle))
x_wall = np.linspace(-width, width, 200001)
profile = np.clip((width / 2 + ramp / 2 - abs(x_wall)) / ramp, 0, 1)
wall_amplitude = trapezoid(profile * np.cos(q4 * x_wall), x_wall)
added_wall = -2 * np.log(wall_amplitude / line_amplitude(q4)) / q4 ** 2
assert abs(added_wall / (ramp ** 2 / 12) - 1) < 0.04   # next term in (q*ramp)^2
sigma_with_wall = np.sqrt(sigma ** 2 + added_wall)

# Neglected: correlation falling geometrically from line to line
noise = rng.standard_normal((n_gratings, n_lines))
linked = np.empty_like(noise)
linked[:, 0] = sigma * noise[:, 0]
for n in range(1, n_lines):
    linked[:, n] = (neighbour_corr * linked[:, n - 1]
                    + np.sqrt(1 - neighbour_corr ** 2) * sigma * noise[:, n])
corr_gain = []
separation = np.arange(1, 60)
for m in (4.0, 3.5):
    q = 2 * np.pi * m / pitch
    s = (q * sigma) ** 2
    pair_terms = np.expm1(s * neighbour_corr ** separation)
    diffuse_corr = 1 - np.exp(-s) + 2 * np.exp(-s) * np.sum(
        pair_terms * np.cos(q * pitch * separation))
    sums = lattice_sums(q, linked)
    simulated = np.mean(abs(sums - sums.mean()) ** 2) / n_lines
    assert abs(simulated / diffuse_corr - 1) < 0.07    # sampling and 1/N
    if m == 4.0:
        coherent_corr = abs(sums.mean()) ** 2 / n_lines ** 2
        assert abs(coherent_corr / np.exp(-s) - 1) < 0.01
    corr_gain.append(diffuse_corr / (1 - np.exp(-s)))

# Neglected: non-Gaussian displacements, uniform with the same sigma
half_range = np.sqrt(3) * sigma
uniform_factor = [quad(lambda u: np.cos(q * u) / (2 * half_range),
                       -half_range, half_range)[0] ** 2
                  for q in (q_orders[3], q_orders[7])]

# Neglected: phase shift, Ewald curvature, overlap
wavelength = const.h * const.c / (energy_kev * 1e3 * const.e) * 1e9
electron_density = si_density * si_electrons / si_molar_mass * const.N_A * 1e-21
electron_radius = const.physical_constants["classical electron radius"][0] * 1e9
phase_shift = electron_radius * wavelength * electron_density * height
k = 2 * np.pi / wavelength
q_vertical = k - np.sqrt(k ** 2 - q_orders[-1] ** 2)
ewald_factor = np.sinc(q_vertical * height / (2 * np.pi)) ** 2
overlap_probability = norm.sf((pitch - width) / (np.sqrt(2) * sigma))

print(f"pitch {pitch:.1f} nm, width {width:.1f} nm, height {height:.1f} nm")
print(f"sigma {sigma:.2f} nm, coherent lines {n_lines}, gratings {n_gratings}")
print(f"photon energy {energy_kev:.1f} keV, wavelength {wavelength:.5f} nm")
print("order, q (1/nm), q^2 sigma^2, coherent factor, peak ratio, simulated")
for i, m in enumerate(orders):
    print(f"{m} {q_orders[i]:.4f} {exponent[i]:.4f} {coherent[i]:.4f} "
          f"{peak_ratio[i]:.4f} {peak_sim[i]:.4f}")
print("order, relative scatter of one grating: exact, large-N form, simulated")
for i in (0, 3, 7):
    print(f"{orders[i]} {scatter_exact[i]:.4f} {scatter_limit[i]:.4f} "
          f"{scatter_sim[i]:.4f}")
print("order, coherent loss (nm), diffuse in its zone (nm), per line")
for m in zone_orders:
    print(f"{m} {zone_loss[m]:.5f} {zone_diffuse[m]:.5f}")
print(f"orders -8 to 8: loss {loss_to_8:.4f} nm, diffuse {diffuse_to_8:.4f} nm")
print(f"all orders, summed loss per line: {order_loss_sum:.5f} nm")
print(f"all q, diffuse integral per line: {diffuse_integral:.5f} nm")
print(f"density fluctuation per line: {density_fluctuation:.5f} nm")
print(f"2 sigma/sqrt(pi): {diffuse_formula:.5f} nm")
print(f"diffuse fraction of all scattering: {diffuse_formula / width:.4f}")
print(f"12 displaced lines, total/(N w): {few_total / (12 * width):.6f}")
print(f"order 8 simulated diffuse floor ratio: {floor_sim[-1]:.5f}")
print(f"sigma from order 8, floor kept: {sigma_raw:.4f} nm")
print(f"sigma from order 8, floor subtracted: {sigma_net:.4f} nm")
print(f"width variation {sigma_width:.2f} nm: apparent sigma "
      f"{sigma_with_width:.4f} nm")
print(f"sidewall {wall_angle:.1f} deg, lateral extent {ramp:.3f} nm")
print(f"sidewall included: apparent sigma {sigma_with_wall:.4f} nm (order 4)")
print(f"neighbour correlation {neighbour_corr:.2f}: order 4 coherent factor "
      f"{coherent_corr:.4f} (simulated)")
print(f"its diffuse gain: {corr_gain[0]:.3f} at order 4, "
      f"{corr_gain[1]:.3f} at 3.5")
print(f"uniform displacements, factor: {uniform_factor[0]:.4f} (order 4), "
      f"{uniform_factor[1]:.4f} (order 8)")
print(f"silicon: {si_density:.2f} g/cm3, {electron_density:.0f} electrons/nm3")
print(f"phase shift through a line: {phase_shift:.5f} rad")
print(f"Ewald curvature factor at order 8: {ewald_factor:.4f}")
print(f"overlap probability of a neighbour pair: {overlap_probability:.1e}")
print("OK")
```

Running it gives:

```
pitch 32.0 nm, width 14.0 nm, height 50.0 nm
sigma 1.00 nm, coherent lines 200, gratings 10000
photon energy 17.0 keV, wavelength 0.07293 nm
order, q (1/nm), q^2 sigma^2, coherent factor, peak ratio, simulated
1 0.1963 0.0386 0.9622 0.9624 0.9624
2 0.3927 0.1542 0.8571 0.8578 0.8579
3 0.5890 0.3470 0.7068 0.7083 0.7085
4 0.7854 0.6169 0.5396 0.5419 0.5423
5 0.9817 0.9638 0.3814 0.3845 0.3850
6 1.1781 1.3879 0.2496 0.2533 0.2538
7 1.3744 1.8891 0.1512 0.1555 0.1559
8 1.5708 2.4674 0.0848 0.0894 0.0898
order, relative scatter of one grating: exact, large-N form, simulated
1 0.0038 0.0039 0.0038
4 0.0623 0.0627 0.0616
8 0.3011 0.3143 0.2953
order, coherent loss (nm), diffuse in its zone (nm), per line
0 0.00000 0.01785
1 0.11795 0.10143
2 0.01696 0.02923
3 0.07302 0.06618
4 0.04664 0.04784
5 0.02476 0.02803
6 0.05769 0.05169
7 0.00214 0.00920
8 0.04636 0.03978
orders -8 to 8: loss 0.7711 nm, diffuse 0.7646 nm
all orders, summed loss per line: 1.12838 nm
all q, diffuse integral per line: 1.12838 nm
density fluctuation per line: 1.12838 nm
2 sigma/sqrt(pi): 1.12838 nm
diffuse fraction of all scattering: 0.0806
12 displaced lines, total/(N w): 1.000000
order 8 simulated diffuse floor ratio: 0.00457
sigma from order 8, floor kept: 0.9884 nm
sigma from order 8, floor subtracted: 0.9991 nm
width variation 0.80 nm: apparent sigma 1.0770 nm
sidewall 88.0 deg, lateral extent 1.746 nm
sidewall included: apparent sigma 1.1217 nm (order 4)
neighbour correlation 0.30: order 4 coherent factor 0.5389 (simulated)
its diffuse gain: 1.667 at order 4, 0.607 at 3.5
uniform displacements, factor: 0.5168 (order 4), 0.0226 (order 8)
silicon: 2.33 g/cm3, 699 electrons/nm3
phase shift through a line: 0.00719 rad
Ewald curvature factor at order 8: 0.9580
overlap probability of a neighbour pair: 2.1e-37
OK
```
